Shortest Pulse That Reverses a Uniform Ferroelectric at Twice Its Coercive Field

**Problem**

A ferroelectric capacitor has the same polarization P everywhere, directed along one axis. Its free energy per volume in a field E is

F = (a/2)P² + (b/4)P⁴ − EP, with a < 0 and b > 0.

The polarization moves without inertia and without noise against a viscosity γ:

γ dP/dt = −∂F/∂P = −aP − bP³ + E.

At zero field the capacitor rests in its negative remanent state. A rectangular pulse of positive field E and duration T is applied, after which the field is zero again.

(a) Find the static coercive field Ec, above which the negative state no longer exists.

(b) State what the pulse must achieve for the polarization to end in the positive state.

(c) Find the threshold duration T* as a function of E/Ec, and evaluate it at E = 2Ec in units of γ/|a|.

(d) Examine T* just above Ec and at high field.

(e) Find how long the polarization takes to settle after a pulse slightly longer than T*.

(f) Evaluate the results for a 20 nm film of area 1 µm² with remanent polarization 25 µC/cm², susceptibility 100 along the polar axis in the remanent state, and viscosity 10 Ω cm. Estimate what the model leaves out.

**Solution**

**Scaled equation**

At E = 0 the equilibria satisfy P(a + bP²) = 0. They are P = 0 and P = ±Ps, with

Ps = √(|a|/b).

The second derivative of F is a + 3bP². It equals −|a| at P = 0, an energy maximum, and +2|a| at P = ±Ps, two minima. The initial state is therefore P = −Ps.

Define

p = P/Ps, τ = t|a|/γ, e = E/(|a|Ps).

The left side of the equation of motion becomes |a|Ps dp/dτ. On the right, −aP = |a|Ps p, while bP³ = bPs³p³ = |a|Ps p³ because bPs² = |a|. Dividing by |a|Ps gives

dp/dτ = e + p − p³ ≡ v(p).

The material parameters now enter through the units alone, and e is the one remaining parameter.

**(a) Static coercive field**

An equilibrium in the field satisfies e = p³ − p. For negative p the right side has its maximum where 3p² − 1 = 0, at p = −1/√3. Its value there is

ec = −1/(3√3) + 1/√3 = 2/(3√3) = 0.3849.

For 0 < e < ec there are two negative equilibria. Starting from p = −1, the polarization moves up to the lower one and stops, however long the pulse lasts. At e = ec the two merge, and above ec neither exists. In physical units

Ec = 2|a|Ps/(3√3).

This is the coercive field of uniform reversal. Domains may reverse a real sample at a lower field.

**(b) What the pulse must achieve**

After the pulse e = 0, and

dp/dτ = p(1 − p²).

For −1 < p < 0 the velocity is negative and the polarization returns to −1. For 0 < p < 1 it is positive and the polarization goes on to +1. The sign of p at the end of the pulse decides the outcome. The pulse has to carry the polarization just past zero, and the material completes the reversal by itself.

If the pulse ends with p = 0, the noiseless system stays on top of the energy barrier. The threshold T* is thus an infimum: every longer pulse reverses the polarization, and a pulse of duration T* itself does not.

**(c) Threshold duration**

For p between −1 and 0, p³ − p is at most ec, so v(p) ≥ e − ec > 0 when e > ec. The polarization moves steadily upward, and the time to reach zero follows by separating variables:

τ* = ∫₋₁⁰ dp/(e + p − p³).

To integrate, factor the denominator. Let r be the real root of r³ − r = e. Set r = (2/√3) cosh u. Then

r³ − r = (8/(3√3)) cosh³u − (2/√3) cosh u = (2/(3√3)) (4cosh³u − 3cosh u) = ec cosh 3u,

by the triple-argument identity for cosh. Hence cosh 3u = e/ec = E/Ec, and

r = (2/√3) cosh[(1/3) arcosh(E/Ec)].

Replacing e by r³ − r gives

e + p − p³ = (r − p)(p² + rp + r² − 1) ≡ (r − p)q(p).

Multiplying out confirms this: the terms in rp² and r²p cancel and leave r³ − r + p − p³. The discriminant of q is r² − 4(r² − 1) = 4 − 3r², which is negative because r > 2/√3. So q has no real zero, and

q(p) = (p + r/2)² + s², s = √(3r²/4 − 1).

For the partial fractions write

1/[(r − p)q] = A/(r − p) + (Bp + C)/q,

which requires

1 = A(p² + rp + r² − 1) + (Bp + C)(r − p).

The coefficient of p² gives A − B = 0, so B = A. The coefficient of p gives Ar + Br − C = 0, so C = 2Ar. The constant term gives A(r² − 1) + Cr = A(3r² − 1) = 1, so

A = 1/(3r² − 1).

The numerator over q is A(p + 2r). Since q′ = 2p + r, it can be split as

p + 2r = q′/2 + 3r/2.

The antiderivative of 1/v is therefore

A { −ln(r − p) + (1/2) ln q + (3r/(2s)) arctan[(p + r/2)/s] }.

The limits are inserted term by term. The first logarithm contributes −ln r + ln(r + 1) = ln(1 + 1/r). For the second, q(0) = r² − 1 and q(−1) = r² − r, so

(1/2) ln[(r² − 1)/(r² − r)] = (1/2) ln[(r + 1)/r] = (1/2) ln(1 + 1/r).

Together they give (3/2) ln(1 + 1/r). The arctangent at p = −1 has the argument (r − 2)/(2s), and subtracting it is the same as adding arctan[(2 − r)/(2s)]. Thus

τ* = 3/[2(3r² − 1)] · { ln(1 + 1/r) + (r/s)[arctan(r/(2s)) + arctan((2 − r)/(2s))] }.

At E = 2Ec, the scaled field is e = 0.7698, the root is r = 1.2678, and s = 0.4532. The parts are

3/[2(3r² − 1)] = 0.3925,

ln(1 + 1/r) = 0.5815,

r/s = 2.797,

arctan(r/(2s)) + arctan((2 − r)/(2s)) = 0.9501 + 0.6795 = 1.6296.

Hence

τ* = 0.3925 × (0.5815 + 2.797 × 1.6296) = 2.017,

**T* = 2.02 γ/|a| at E = 2Ec.**

A separate numerical route gives the same number. The equation of motion was integrated through the pulse and the subsequent relaxation, and the duration was bisected between pulses that failed and pulses that succeeded. The threshold found was 2.0174 γ/|a|.

The coefficient depends on how the quadratic term is written. If the free energy is αP² + βP⁴ − EP, then a = 2α and the same physical time reads 1.01 γ/|α|.

**(d) Other fields**

The closed form gives these thresholds, in units of γ/|a|:

E/Ec = 1.1: 10.05
E/Ec = 1.5: 3.45
E/Ec = 2: 2.02
E/Ec = 3: 1.12
E/Ec = 5: 0.60

The time falls with field because increasing e raises the velocity at every p. From 1.1Ec to 2Ec the field rises by a factor of 1.8 and the time falls by a factor of 5, so T* is far from inversely proportional to E in this range.

The cause is a slow passage near p = −1/√3, where the two equilibria disappeared. Put p = −1/√3 + w and e = ec + δ. The velocity has no term linear in w, since v′ = 1 − 3p² vanishes there. Its second derivative is −6p = 2√3, so to second order

v = δ + √3 w².

When δ is small, most of the time is spent at small w, and the limits of integration may be moved to infinity:

τ* ≈ ∫ dw/(δ + √3w²) = π/(3^(1/4) √δ).

With δ = ec(E/Ec − 1) this becomes

τ* ≈ 3.85/√(E/Ec − 1).

At E = 1.1Ec it gives 12.2, which is 21% above the full value of 10.05. The formula describes the divergence at Ec and is no more than a rough guide at 10% overdrive.

At high field the internal force p − p³ is a small correction to e. Expanding 1/v to first order in it,

τ* ≈ 1/e − (1/e²) ∫₋₁⁰ (p − p³) dp.

The integral is −1/2 + 1/4 = −1/4, so

τ* ≈ 1/e + 1/(4e²).

At 5Ec, where e = 1.925, this gives 0.587 against the full 0.600. The leading term means T* ≈ γPs/E: the field drags the polarization through a distance Ps against viscosity. The correction is positive because the internal force opposes the motion all the way from −1 to 0.

**(e) Settling after the pulse**

Let y = p²/(1 − p²). With e = 0,

d(ln y)/dτ = (2/p)(dp/dτ) + [2p/(1 − p²)](dp/dτ) = 2(dp/dτ)/[p(1 − p²)] = 2.

So y grows as exp(2τ), and the time from p₀ to p₁ is

τ = (1/2) ln{ p₁²(1 − p₀²)/[p₀²(1 − p₁²)] }.

If the pulse exceeds T* by a small fraction η, then p₀ ≈ eτ*η, because the velocity at p = 0 is e. The settling time therefore grows as ln(1/η) and diverges at threshold.

A pulse barely longer than T* does not give the fastest complete reversal. With the field left on, the velocity at each positive p is larger by e, and any chosen positive level is reached sooner.

**(f) A film in the regime of BaTiO3**

The polarization is a rough value for a BaTiO3 film clamped by its substrate. The susceptibility and the quartic energy are simplifying choices, and their limits are examined below. The viscosity is an assumed effective value and is the least certain input.

The curvature of F at P = Ps is 2|a|, so a small field changes P by E/(2|a|). Equating this to ε₀χE gives |a| = 1/(2ε₀χ). Then

|a|Ps = (25 × 10⁻⁶ C/cm²)/(2 × 100 × 8.854 × 10⁻¹⁴ F/cm) = 1.41 MV/cm,

Ec = 0.3849 × 1.41 MV/cm = 0.543 MV/cm.

The pulse field is 2Ec = 1.09 MV/cm, or 2.17 V across 20 nm. The time unit is

γ/|a| = 2ε₀χγ = 2 × 8.854 × 10⁻¹⁴ F/cm × 100 × 10 Ω cm = 177 ps,

and the threshold duration is

**T* = 2.017 × 177 ps = 357 ps.**

In the uniform, noiseless model, a pulse 1% shorter ends at p = −0.0154, and the polarization falls back. A pulse 1% longer ends at p = 0.0157, and the polarization reverses. In the second case, the time from the end of the pulse to p = 0.9 is

(177 ps/2) ln[0.81 × (1 − 0.0157²)/(0.0157² × 0.19)] ≈ 864 ps,

more than twice the length of the pulse.

**Corrections within uniform reversal**

In the following estimates the applied field stays at 1.09 MV/cm.

*Shape of the energy.* Free bulk BaTiO3 has a first-order transition, described by a negative quartic and a positive sixth-order coefficient. Clamping by a substrate raises the quartic coefficient, and the model used here assumes that it becomes positive. Whether it does depends on the Landau coefficients chosen, and two common sixth-order sets for BaTiO3 leave it negative at room temperature. With the quadratic coefficient adjusted to keep Ps, these two sets give susceptibilities of about 190 and 220 and uniform coercive fields of 0.16 to 0.18 MV/cm, well below the 0.543 MV/cm found here. The same pulse field is then six to seven times Ec, and the threshold at the same viscosity is about 255 ps. As an intermediate case, take zero quartic coefficient and keep Ps and χ fixed. The scaled internal force is then (p − p⁵)/2, and numerical integration of 1/v gives 299 ps, 16% less than 357 ps.

*Screening.* Imperfect electrodes leave a field −λP/(ε₀d) in a film of thickness d, where λ is the total effective screening length. This adds λ/(ε₀d) to a. For an assumed λ = 0.01 nm, |a| falls by 10%. With b fixed and the start at the new remanent state, the threshold is 311 ps, 13% lower. The correction grows with λ, though less than in proportion: at 0.04 nm, |a| falls by 40% and the threshold is 211 ps.

*Series resistance.* A resistance R in series with area A lowers the film field by (RA/d) dP/dt when the background dielectric current is neglected. It therefore adds RA/d to γ. For 50 Ω the addition is 2.5%, and T* becomes 366 ps.

*Heating.* Multiplying the equation of motion by dP/dt shows that the heating rate γ(dP/dt)² equals E dP/dt minus the rate of change of the zero-field energy. That energy is the same at −Ps and +Ps. The total heat per volume is thus E(P_end + Ps), where P_end is the polarization when the pulse stops. For the pulse 1% above threshold it is 27.6 J/cm³. With a rough heat capacity of 3 J/(cm³ K), the film warms by 9 K if no heat escapes. A rough Curie constant of 1.5 × 10⁵ K turns this into a 1.2% reduction of |a|, small beside the first two corrections. This smallness rests on the large |a| of the quartic model, which with this Curie constant would place the film 750 K below its Curie–Weiss temperature. Against the quadratic coefficient of the two sixth-order sets above, the same warming is a change of 6 to 7%.

*Noise.* At 300 K the barrier |a|Ps²/4, multiplied by the film volume, is 4 × 10⁷ times the thermal energy. The thermal spread of p in the initial state is √[kT/(2|a|Ps²V)] = 5 × 10⁻⁵, with V the film volume. Noise during the pulse, and the stretching of small differences along the way, raise it to about 2.6 × 10⁻⁴ by the time p reaches zero. This is still far below the 0.0157 by which the pulse 1% above threshold passes zero, but it describes only the random scatter of the uniform mode.

Variations from place to place are much larger. They were estimated in a two-dimensional simulation with thermal noise, taking P as uniform through the thickness and a rough gradient coefficient of 10⁻¹⁰ J m³/C². At the end of a pulse of 0.99T*, the standard deviation of p across the simulated area was about 0.17 for a grid spacing of 0.4 nm, and halving the spacing raised it by about 5%. The local fluctuations also shift the average through the cubic term: at that moment the mean p was about +0.05 on the 0.4 nm grid and +0.07 on the 0.2 nm grid, against −0.015 in the uniform model, so this shift is not converged in the grid spacing. On a square about 67 nm wide with the 0.4 nm grid, followed for about 1.8 ns after the pulse, 0.8T* failed and 1.1T* reversed the whole area, while 0.9T* left about 2% of the area positive and 0.99T* about 87%. Noise thus lowers the threshold by a few percent and blurs it. A margin of 1% therefore has a clear meaning only in the uniform model.

*Inertia.* A term m d²P/dt² becomes (m|a|/γ²) d²p/dτ² after scaling. A lattice mode with a rough strength of 1500 cm⁻¹ has m|a|/γ² = 8 × 10⁻⁸ at the assumed viscosity, so inertia is negligible. If the damping came from that mode alone, at a rough 100 cm⁻¹, the viscosity would be 2.7 × 10⁻³ Ω cm and the ratio 1.1. The overdamped equation would then be inaccurate: with inertia included, the threshold at 2Ec rises from 2.02 to about 2.30 γ/|a|. The 357 ps result thus rests on an effective viscosity far larger than that of a single lattice mode, and T* scales in proportion to it.

**Comparison with real films**

The assumption most open to failure is uniformity. Real films can reverse by nucleation at defects and by wall motion, at fields below the uniform Ec. The number 2.02 therefore must not be applied to twice a measured coercive field. If the measured value were below half the uniform Ec, twice that value would still lie below Ec, and this model would predict no reversal for any pulse length.

One part of the effect can be sized. Add a gradient energy (K/2)(dP/dx)², with a rough K = 10⁻¹⁰ J m³/C², and place one domain wall in the film. Numerical integration of the resulting equation in one dimension, for a pulse of 0.9T*, shows the region far from the wall returning to −Ps while the wall advances by 2.2 nm. With the same viscosity for both processes, one existing wall hardly changes the fate of a film 1 µm wide. Closely spaced walls or many nuclei could change it greatly, and their effect on the threshold is not calculated here.

The field itself is also demanding. It is about half of a rough film breakdown field of 2 MV/cm, so leakage and breakdown need separate attention. With the assumed viscosity of 10 Ω cm, the example gives a threshold of a few hundred picoseconds. The viscosity is not known well enough to predict the time for a real film: at 1 Ω cm the same model gives 36 ps, and the 50 Ω series resistance, equivalent to 0.25 Ω cm, would then add about 25%. The coefficient 2.02 is a sharp property of the uniform, noiseless quartic model.
